# The slope of the electron form factor $F_1$ at order $\alpha$: test program

```python
# One-loop QED slope of the Dirac form factor, Gamma^mu = gamma^mu F1 + i sigma^{mu nu} q_nu F2/(2m).
# Photon mass lam:   m^2 F1'(0) = (alpha/3pi) [ln(m/lam) - 3/8 + (9pi/16) lam/m + ...]
# d = 4-2e, lam = 0: m^2 F1'(0) = (alpha/pi) C [1/8 - (2-e)/(12 e (1-2e))], C = Gamma(1+e)(4 pi mu^2/m^2)^e
#                              = (alpha/3pi) [-1/(2e) + ln(m/mubar) - 3/8 + O(e)], mubar^2 = 4 pi exp(-gamma_E) mu^2
# Units m = 1, r = lam/m; x,y,z Feynman parameters, w = 1-z; form factors are per unit alpha.
# Independent road: two-electron cut at t = q^2 = 4(1+P^2), d-dimensional traces, dispersion integrals.
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.special import gamma as G
mp.mp.dps = 50
pi = np.pi
rng = np.random.default_rng(1)

def gl(lo, hi, width=1.0, n=12):  # composite Gauss-Legendre rule
    t, s = np.polynomial.legendre.leggauss(n)
    ed = np.linspace(lo, hi, int(np.ceil((hi-lo)/width))+1)
    h = np.diff(ed)[:, None]/2
    return (ed[:-1, None]+h*(1+t)).ravel(), (h*s).ravel()

# ---- numerator algebra with explicit gamma matrices
def gammas(dim):
    X = np.array([[0, 1], [1, 0]], complex); Y = np.array([[0, -1j], [1j, 0]]); Z = np.diag([1., -1.])
    es = []
    for j in range(4):
        for S in (X, Y):
            M = np.eye(1)
            for f in [Z]*j+[S]+[np.eye(2)]*(3-j):
                M = np.kron(M, f)
            es.append(M)
    return [es[0]]+[1j*a for a in es[1:dim]]

for dim in (4, 5, 6, 8):
    g = gammas(dim); eta = np.array([1.]+[-1.]*(dim-1)); e = (4-dim)/2; one = np.eye(16)
    sl = lambda v: sum(g[i]*eta[i]*v[i] for i in range(dim))
    dot = lambda a, b: np.sum(eta*a*b)
    sand = lambda M: sum(eta[i]*g[i]@M@g[i] for i in range(dim))
    p, pp = [np.r_[np.sqrt(1+v@v), v] for v in rng.normal(size=(2, dim-1))]
    q = pp-p; q2 = dot(q, q); x, y = 0.23, 0.41; z = 1-x-y; w = 1-z
    l = rng.normal(size=dim); k = l-y*q+z*p; r2 = 0.37
    den = x*(dot(k, k)-1)+y*(dot(k+q, k+q)-1)+z*(dot(k-p, k-p)-r2)
    assert abs(den-(dot(l, l)-(w*w-x*y*q2+z*r2))) < 1e-10
    A = (1-x)*(1-y)*q2+w*w+2*w-2-e*(w*w+x*y*q2); B = 2*w*(z+e*w)
    proj = lambda M: (sl(pp)+one)@M@(sl(p)+one)
    for mu in range(dim):
        N = sum(sand((sl(z*p-b*q+q)+one)@g[mu]@(sl(z*p-b*q)+one)) for b in (x, y))/2
        sig = -(g[mu]@sl(q)-sl(q)@g[mu])/4
        assert np.allclose(proj(N), proj(-2*(A*g[mu]+B*sig)), atol=1e-9)
        assert np.allclose(sand(sand(g[mu])), (2-dim)**2*g[mu])
        gauge = sl(l)@(sl(pp-l)+one)@g[mu]@(sl(p-l)+one)@sl(l)/((dot(pp-l, pp-l)-1)*(dot(p-l, p-l)-1))
        assert np.allclose(proj(gauge), proj(g[mu]), atol=1e-9)

# ---- symbolic d-dimensional traces on the cut; u = 1 - cos(theta), P2 = P^2
R, P2, u, d = sp.ring("P2,u,d", sp.QQ)
vec = {'p': (-1, 1, 0), 'pp': (1, 1, 0), 'k': (-1, 0, 1), 'kp': (1, 0, 1), 'q': (2, 0, 0), 'S': (0, 2, 0)}
def vdot(a, b):  # components: energy/E, along z /P, along n /P
    a, b = vec[a], vec[b]
    return a[0]*b[0]*(1+P2)-P2*(a[1]*b[1]+a[2]*b[2]+(a[1]*b[2]+a[2]*b[1])*(1-u))
def pairings(s):
    if not s:
        yield 1, []
        return
    for j in range(1, len(s)):
        for sg, rest in pairings(s[1:j]+s[j+1:]):
            yield sg*(-1)**(j-1), [(s[0], s[j])]+rest
def contract(prs):
    f = R(1)
    while prs:
        a, b = prs.pop()
        if a in vec:
            a, b = b, a
        if a in vec:
            f *= vdot(a, b)
        elif a == b:
            f *= d
        else:
            j = next(i for i, pr in enumerate(prs) if a in pr)
            prs[j] = (b, prs[j][1] if prs[j][0] == a else prs[j][0])
    return f
def trace(*factors):
    terms = [(1, [])]
    for fac in factors:
        terms = [(c1*c2, s1+s2) for c1, s1 in terms for c2, s2 in fac]
    tot = R(0)
    for c, s in terms:
        if len(s) % 2 == 0:
            for sg, prs in pairings(s):
                tot += c*sg*contract(list(prs))
    return tot.as_expr()
gm = lambda a: [(1, [a])]
pm = lambda a: [(1, [a]), (1, [])]
gram, rhs = [], []
for idx, last in (('mu', gm('mu')), ('S', [(1, [])])):  # projectors gamma_mu and (p+p')_mu
    gram.append([trace(pm('pp'), gm(idx), pm('p'), last),
                 trace(pm('pp'), [(-1, [idx, 'q']), (1, ['q', idx])], pm('p'), last)/4])
    rhs.append(trace(pm('pp'), gm('nu'), pm('kp'), gm(idx), pm('k'), gm('nu'), pm('p'), last))
sP, su, sd = sp.symbols("P2 u d")
det = sp.expand(gram[0][0]*gram[1][1]-gram[0][1]*gram[1][0])
nums = [sp.expand(gram[1][1]*rhs[0]-gram[0][1]*rhs[1]), sp.expand(gram[0][0]*rhs[1]-gram[1][0]*rhs[0])]
assert all(sp.degree(n, su) <= 2 for n in nums)
coef = sp.lambdify((sP, sd), [[sp.cancel(n.coeff(su, j)/det) for j in range(3)] for n in nums], "mpmath")

def dispersive(r, e, Q2=0.0):  # returns F1'(0), F1(-Q2)-1, F2(0); either e=0 or r=0; mu = m
    r, e = mp.mpf(r), mp.mpf(e); dim = 4-2*e
    pref = 4*mp.pi*2*mp.pi**2/(2*mp.pi)**dim*2*mp.pi**((dim-1)/2)/mp.gamma((dim-1)/2)/4
    if r == 0:
        ang = [2**(mp.mpf(j)-1)*mp.beta(j-e, 1-e)/mp.beta(1-e, 1-e) for j in range(3)]
        nodes = gl(np.log(1e-12), np.log(1e14))
    else:
        nodes = gl(np.log(float(r)*1e-4), np.log(1e8))
    s = f1 = f2 = mp.mpf(0)
    for lp, wt in zip(*nodes):
        P = mp.exp(mp.mpf(float(lp))); a = 2*P*P; t = 4*(1+P*P)
        if r == 0:
            I = [v/a for v in ang]
        else:
            b = r*r/a; I = [mp.log(1+2/b)/(2*a)]
            I.append(1/a-b*I[0]); I.append(1/a-b*I[1])
        im = [-pref*P**(dim-3)/mp.sqrt(t)*mp.fdot(c, I) for c in coef(P*P, dim)]
        dt = float(wt)*8*P*P/mp.pi
        s += dt*im[0]/t**2; f1 -= dt*Q2*im[0]/(t*(t+Q2)); f2 += dt*im[1]/t
    return float(s), float(f1), float(f2)

# ---- Feynman-parameter formulas
def I_slope(r, e):
    lw, wt = gl(np.log(r*1e-7) if r else 14/e, 0); w = np.exp(lw); D = w*w+r*r*(1-w); Rr = w*w/D
    return wt@(D**-e*(Rr*((1-e)**2*w*w/6+1-w+(1-e)*w*w/6)+Rr**2*(1+e)/6*((1-e)*w*w+2*w-2)))
def F1_full(q2, r):  # subtracted F1 - 1 in four dimensions
    lw, wt = gl(np.log(r*1e-7), 0); xi, wx = gl(0, 1, n=20)
    w = np.exp(lw)[:, None]; xy = w*w*xi*(1-xi); D0 = w*w+r*r*(1-w); D = D0-xy*q2; A0 = w*w+2*w-2
    return wt@(w*w*(-np.log(D/D0)+(A0+(1-w+xy)*q2)/D-A0/D0))@wx/(2*pi)
I_hard = lambda e: sp.Rational(1, 4)-(2-e)/(6*e*(1-2*e))
Cf = lambda e, mu2: mp.gamma(1+e)*(4*mp.pi*mu2)**e

# Ward identity: delta F1(0) + dSigma/dp = 0, common factor (alpha/4pi)(4pi)^e dropped
e, r = 0.2, 0.3; x, wt = gl(0, 1, 0.05)
Sig = lambda p: G(e)*wt@((4-2*e-(2-2*e)*x*p)*(-x*(1-x)*p*p+x*r*r+1-x)**-e)
D = x*x+r*r*(1-x)
dF10 = 2*wt@(x*((1-e)**2*G(e)*D**-e+G(1+e)*((1-e)*x*x+2*x-2)*D**(-1-e)))
assert abs(dF10+(Sig(1+1e-4)-Sig(1-1e-4))/2e-4) < 1e-5  # central-difference error ~ h^2

# finite photon mass: both roads agree exactly; asymptotic form as r -> 0
r = 0.5; s, f1, f2 = dispersive(r, 0, 3.0); D = x*x+r*r*(1-x)
assert abs(s-I_slope(r, 0)/(2*pi)) < 1e-10 and abs(f1-F1_full(-3.0, r)) < 1e-10
assert abs(f2-wt@(2*x*x*(1-x)/D)/(2*pi)) < 1e-10
assert abs((F1_full(1e-3, r)-F1_full(-1e-3, r))/2e-3-s) < 1e-6
print("photon mass, bracket b = 3 pi m^2 F1'(0)/alpha from the cut (dimensionless)")
for r in (1e-2, 1e-3, 1e-4):
    b = 3*pi*dispersive(r, 0)[0]; c0 = b-np.log(1/r)
    assert abs(b-1.5*I_slope(r, 0)) < 1e-9
    assert abs(c0+3/8-9*pi/16*r) < 5*r*r*(1+np.log(1/r))
    print(f" r={r:.0e}: b={b:.6f}, b-ln(1/r)={c0:.6f}, (b-ln(1/r)+3/8)/r={(c0+3/8)/r:.4f}")
print(f" 9 pi/16 = {9*pi/16:.4f}")

# dimensional regularization
print("dim. reg., mu = m: m^2 F1'(0)/alpha and F2(0)/alpha (dimensionless)")
for e in (-0.05, -0.25, -0.5):
    s, _, f2 = dispersive(0, e); C = float(Cf(e, 1)); Ih = float(I_hard(e))
    assert abs(I_slope(0, e)-Ih) < 1e-9 and abs(s-C*Ih/(2*pi)) < 1e-9
    assert abs(f2-C*(1+2*e)/(1-2*e)/(2*pi)) < 1e-9
    print(f" e={e}: slope cut={s:.8f}, closed={C*Ih/(2*pi):.8f}, F2(0) cut={abs(f2):.8f}")
se = sp.symbols("e")
ser = sp.series(I_hard(se)/2, se, 0, 2).removeO()
assert sp.simplify(ser-(-1/(6*se)-sp.Rational(1, 8)-se/2)) == 0
print(" series of pi m^2 F1'(0)/(alpha C):", ser)
es = mp.mpf("-1e-8"); mu2 = mp.mpf(7); mubar = mp.sqrt(4*mp.pi*mp.exp(-mp.euler)*mu2)
Ihm = lambda e: mp.mpf(1)/4-(2-e)/(6*e*(1-2*e))
assert abs(1.5*Cf(es, mu2)*Ihm(es)-(-1/(2*es)-mp.log(mubar)-mp.mpf(3)/8)) < 1e-6

# both regulators: full = hard + soft
e, r = 0.2, 1e-8; full, soft = I_slope(r, e), r**(-2*e)/(3*e)
assert abs(full-soft-float(I_hard(e))) < 10*r**(1-2*e)
print(f"regions e={e}, r={r:.0e}: full={full:.4f}, soft={soft:.4f}, full-soft={full-soft:.4f}, hard={float(I_hard(e)):.4f}")

# soft real emission in units (2 alpha/3pi)(-q^2/m^2)
def soft_mass(K, r, v=1e-3):
    lk, wk = gl(np.log(r*1e-5), 0.5*np.log(K*K-r*r)); c, wc = gl(-1, 1, 2)
    k = np.exp(lk)[:, None]; om = np.sqrt(k*k+r*r); dn = om-v*k*c; ga = 1/np.sqrt(1-v*v)
    prob = wk@(k**3/om*((v/dn)**2-(v*k*c/(om*dn))**2))@wc/(2*pi)
    return prob/(2/(3*pi)*2*v*v*ga*ga/(ga+1))
def soft_dim(K, e, mu2):
    n = 3-2*e; wgt = lambda j: mp.quad(lambda c: (1-c*c)**(j-e), [-1, 0, 1])
    prob = 4*mp.pi*mu2**e/(2*(2*mp.pi)**n)*2*mp.pi**(n/2)/mp.gamma(n/2)*K**(-2*e)/(-2*e)*wgt(1)/wgt(0)
    return prob*3*mp.pi/2

# ---- worked example
al = sc.alpha; m = sc.physical_constants["electron mass energy equivalent in MeV"][0]*1e3
lc = sc.hbar/(sc.m_e*sc.c)*1e15
lam, Q, K = 0.01, 100.0, 10.0; r, Q2, Km = lam/m, (Q/m)**2, K/m
s, f1, f2 = dispersive(r, 0, Q2); b = np.log(1/r)-3/8; slope = al/(3*pi)*b
assert abs(3*pi*s-b) < 2*r and abs(f1-F1_full(-Q2, r)) < 1e-10 and abs(al*f1/(-Q2*slope)-1) < Q2
print(f"example: alpha={al:.9f}, m={m:.3f} keV, hbar/mc={lc:.3f} fm")
print(f" lam={lam} keV, Q={Q} keV, K={K} keV, lam/m={r:.5e}, Q^2/m^2={Q2:.6f}")
print(f" alpha/3pi={al/(3*pi):.5e}, ln(m/lam)={np.log(1/r):.5f}")
print(f" bracket formula={b:.5f}, cut={3*pi*s:.5f}, 9 pi r/16={9*pi*r/16:.2e}")
print(f" F1'(0)={slope:.5e} /m^2 = {slope*lc**2:.1f} fm^2")
print(f" F1-1 at q^2=-Q^2: slope={-Q2*slope:.5e}, full={al*f1:.5e}, ratio={al*f1/(-Q2*slope):.5f}")
e = -0.01; mu2 = mp.exp(mp.euler)/(4*mp.pi)
bc = 3*pi*dispersive(0, e)[0]*float(mu2**e); bx = float(1.5*Cf(e, mu2)*Ihm(mp.mpf(e)))
b2 = -1/(2*e)-3/8; nx = -(1.5+pi**2/24)*e
assert abs(bc-bx) < 1e-8 and abs(bc-b2-nx) < 5*e*e
print(f" e={e}, mubar=m: mu/m={float(mp.sqrt(mu2)):.5f}, C={float(Cf(e, mu2)):.7f}")
print(f" bracket cut={bc:.5f}, closed={bx:.5f}, -1/(2e)-3/8={b2:.5f}, O(e) term={nx:.5f}")
print(f" F1'(0)={al/(3*pi)*bx:.5e} /m^2 = {al/(3*pi)*bx*lc**2:.1f} fm^2")
sm = soft_mass(Km, r); target = np.log(1/(2*Km))+11/24
assert abs(sm-(np.log(2*K/lam)-5/6)) < 5e-5  # corrections O(v^2), O(lam^2/K^2)
assert abs(3*pi*s-sm-target) < 1e-4          # correction 9 pi r/16
es = mp.mpf("-1e-7"); tots = []
for mu2 in (mp.mpf(1), mp.mpf(25)):
    sdm = soft_dim(mp.mpf(Km), es, mu2); mubar = mp.sqrt(4*mp.pi*mp.exp(-mp.euler)*mu2)
    assert abs(sdm-(-1/(2*es)+mp.log(2*Km/mubar)-mp.mpf(5)/6)) < 1e-4
    tots.append(float(1.5*Cf(es, mu2)*Ihm(es)-sdm))
    assert abs(tots[-1]-target) < 1e-4
print(f" soft bracket quadrature={sm:.5f}, ln(2K/lam)-5/6={np.log(2*K/lam)-5/6:.5f}")
print(f" P_soft (photon mass)={2*al/(3*pi)*Q2*sm:.5e}, 2(F1-1) from slope={-2*Q2*slope:.5e}")
print(f" virtual-soft bracket: mass={3*pi*s-sm:.5f}, dim(e={float(es):.0e}, mu=m,5m)={tots[0]:.5f},{tots[1]:.5f}")
print(f" ln(m/2K)={np.log(1/(2*Km)):.5f}, ln(m/2K)+11/24={target:.5f}")
print(f" 2(F1-1)+P_soft={-2*al/(3*pi)*Q2*target:.5e}")
print("all good")
```

It prints:

```
photon mass, bracket b = 3 pi m^2 F1'(0)/alpha from the cut (dimensionless)
 r=1e-02: b=4.247198, b-ln(1/r)=-0.357972, (b-ln(1/r)+3/8)/r=1.7028
 r=1e-03: b=6.534513, b-ln(1/r)=-0.373243, (b-ln(1/r)+3/8)/r=1.7573
 r=1e-04: b=8.835517, b-ln(1/r)=-0.374823, (b-ln(1/r)+3/8)/r=1.7658
 9 pi/16 = 1.7671
dim. reg., mu = m: m^2 F1'(0)/alpha and F2(0)/alpha (dimensionless)
 e=-0.05: slope cut=0.93472598, closed=0.93472598, F2(0) cut=0.11834749
 e=-0.25: slope cut=0.12948262, closed=0.12948262, F2(0) cut=0.03452870
 e=-0.5: slope cut=0.05305165, closed=0.05305165, F2(0) cut=0.00000000
 series of pi m^2 F1'(0)/(alpha C): -e/2 - 1/8 - 1/(6*e)
regions e=0.2, r=1e-08: full=2639.2387, soft=2641.4887, full-soft=-2.2500, hard=-2.2500
example: alpha=0.007297353, m=510.999 keV, hbar/mc=386.159 fm
 lam=0.01 keV, Q=100.0 keV, K=10.0 keV, lam/m=1.95695e-05, Q^2/m^2=0.038297
 alpha/3pi=7.74273e-04, ln(m/lam)=10.84154
 bracket formula=10.46654, cut=10.46657, 9 pi r/16=3.46e-05
 F1'(0)=8.10396e-03 /m^2 = 1208.5 fm^2
 F1-1 at q^2=-Q^2: slope=-3.10354e-04, full=-3.08676e-04, ratio=0.99459
 e=-0.01, mubar=m: mu/m=0.37647, C=1.0000827
 bracket cut=49.64381, closed=49.64381, -1/(2e)-3/8=49.62500, O(e) term=0.01911
 F1'(0)=3.84379e-02 /m^2 = 5731.8 fm^2
 soft bracket quadrature=6.76757, ln(2K/lam)-5/6=6.76757
 P_soft (photon mass)=4.01344e-04, 2(F1-1) from slope=-6.20708e-04
 virtual-soft bracket: mass=3.69900, dim(e=-1e-07, mu=m,5m)=3.69897,3.69897
 ln(m/2K)=3.24064, ln(m/2K)+11/24=3.69897
 2(F1-1)+P_soft=-2.19364e-04
all good
```
